# Exponential turn-on of a segregating dopant at constant growth speed: a numerical check

```python
"""Turn-on profile of a segregating dopant in epitaxial growth.

Result under test, for constant speed v, flux F, burial rate k*N and
desorption rate k_d*N of the surface dopant density N:
    n(z) = N(z)/Delta,  Delta = v/k,  L = v/(k + k_d)
    N(z) = F*L/v + (N0 - F*L/v)*exp(-z/L)
With N0 = 0 and k_d = 0: n(z) = (F/v)*(1 - exp(-z/Delta)).
n is the frozen-in concentration at height z; N0 is the initial N.
Internal units: nm, s, K, eV. Densities are converted when printed.
The layer calculation covers the surface dopant with one new layer at a
time and lets covered atoms exchange upward with surface host atoms.
Each covered atom has exactly one layer time to escape. The computed
response of Delta to speed and temperature rests on this assumption and
is much weaker if the time available varies widely from atom to atom.
Site blocking assumes fast lateral mixing of the surface dopant.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp

KB = physical_constants["Boltzmann constant in eV/K"][0]
lattice = physical_constants["lattice parameter of silicon"][0] * 1e9
layer = lattice / 4
site_density = 2 / lattice**2

# Rough round inputs in the regime of Sb in Si(001)
temperature = 700.0
speed = 0.1
seg_length = 20.0
plateau = 1e18 * 1e-21
attempt_rate = 1e13
desorption_energy = 2.5
segregation_energy = 1.2
diffusion_prefactor = 0.2 * 1e14   # nm^2/s, from 0.2 cm^2/s
diffusion_energy = 3.7

flux = plateau * speed
burial_rate = speed / seg_length
layer_time = layer / speed
locked = 1 - np.exp(-layer / seg_length)
exchange_rate = -np.log(locked) / layer_time
barrier = KB * temperature * np.log(attempt_rate / exchange_rate)


def profile(z, F, v, k, k_d, N0):
    """Closed-form frozen-in concentration."""
    length = v / (k + k_d)
    steady = F * length / v
    return k / v * (steady + (N0 - steady) * np.exp(-z / length))


# Test 1: numerical surface balance in time, including strong desorption
times = np.linspace(0, 1000, 101)
for F, k_d, N0 in [(flux, 0, 0), (0, 0, 0.02),
                   (flux, 0.5 * burial_rate, 0),
                   (flux, 0.5 * burial_rate, 0.03)]:
    run = solve_ivp(lambda t, N: F - (burial_rate + k_d) * N,
                    (0, 1000), [N0], t_eval=times, rtol=1e-9, atol=1e-13)
    numeric = burial_rate * run.y[0] / speed
    formula = profile(speed * times, F, speed, burial_rate, k_d, N0)
    assert np.max(abs(numeric - formula)) < 1e-6 * plateau

# Test 2: individual atoms with separate burial and desorption clocks
rng = np.random.default_rng(12)
atoms, depth = 2_000_000, 120.0
test_desorption = 0.5 * burial_rate
arrival = rng.uniform(0, depth, atoms)
burial_wait = rng.exponential(1 / burial_rate, atoms)
desorption_wait = rng.exponential(1 / test_desorption, atoms)
kept = burial_wait < desorption_wait
edges = np.linspace(0, depth, 25)
counts = np.histogram((arrival + speed * burial_wait)[kept], edges)[0]
turn_on = speed / (burial_rate + test_desorption)
low, high = edges[:-1], edges[1:]
mean_shape = 1 - turn_on * (np.exp(-low / turn_on)
                            - np.exp(-high / turn_on)) / (high - low)
expected = atoms / depth * (high - low) * turn_on / seg_length * mean_shape
mc_deviation = np.max(abs(counts - expected) / np.sqrt(expected))
assert mc_deviation < 4.5   # counting noise, in standard deviations


def survivors(covered, F, duration, sites):
    """Covered dopant left after exchange during one layer (RK4)."""
    steps = 40
    h = duration / steps

    def rate(t, x):
        coverage = (covered + F * t - x) / sites
        return -exchange_rate * x * (1 - coverage)

    x = covered
    for i in range(steps):
        t = i * h
        a = rate(t, x)
        b = rate(t + h / 2, x + h * a / 2)
        c = rate(t + h / 2, x + h * b / 2)
        e = rate(t + h, x + h * c)
        x += h * (a + 2 * b + 2 * c + e) / 6
    return x


def grow(F, speeds, start=0.0, sites=np.inf):
    """Concentration of each layer and the final surface density."""
    surface = start + F * layer / speeds[0]
    result = []
    for v in speeds:
        left = survivors(surface, F, layer / v, sites)
        result.append(left / layer)
        surface += F * layer / v - left
    return np.array(result), surface


# Test 3: layer calculation gives the exponential and the missing dose
count = 1800
heights = layer * np.arange(1, count + 1)
steady_speeds = np.full(count, speed)
dilute, dilute_surface = grow(flux, steady_speeds)
exponential = profile(heights, flux, speed, burial_rate, 0, 0)
assert np.max(abs(dilute - exponential)) < 1e-4 * plateau
reservoir = plateau * seg_length
missing = np.sum(plateau - dilute) * layer
assert abs(missing / reservoir - 1) < layer / seg_length

# Test 4: pre-deposited reservoir gives a flat profile up to layer size
flat, _ = grow(flux, steady_speeds, start=reservoir)
flat_error = np.max(abs(flat / plateau - 1))
assert flat_error < 0.6 * layer / seg_length

# Test 5: site blocking, against its first-order estimate
blocked, blocked_surface = grow(flux, steady_speeds, sites=site_density)
coverage = dilute_surface / site_density
exchange_number = exchange_rate * layer_time
shrink_estimate = coverage * (exchange_number - 1 + locked)
shrink = 1 - blocked_surface / dilute_surface
assert abs(shrink / shrink_estimate - 1) < 0.05
block_error = np.max(abs(blocked - exponential)) / plateau
heavy, _ = grow(10 * flux, steady_speeds, sites=site_density)
heavy_error = np.max(abs(heavy / 10 - exponential)) / plateau
assert block_error < 0.01 and heavy_error > 5 * block_error


def length_at(v, T):
    """Segregation length for activated exchange in a fixed layer time."""
    rate = attempt_rate * np.exp(-barrier / (KB * T))
    return -layer / np.log1p(-np.exp(-rate * layer / v))


# Test 6: sensitivities by finite differences
s = 1e-4
speed_slope = np.log(length_at(speed * (1 + s), temperature)
                     / length_at(speed * (1 - s), temperature)) / (2 * s)
assert abs(speed_slope / -exchange_number - 1) < 0.01
heat_slope = np.log(length_at(speed, temperature + 0.01)
                    / length_at(speed, temperature - 0.01)) / 0.02
heat_formula = exchange_number * barrier / (KB * temperature**2)
assert abs(heat_slope / heat_formula - 1) < 0.01

# Test 7: a speed step at steady state disturbs the plateau
stepped, _ = grow(flux, np.r_[steady_speeds, np.full(900, 1.1 * speed)])
jump = stepped[count] / plateau
fast_length = length_at(1.1 * speed, temperature)
assert abs(jump / (seg_length / fast_length) - 1) < 0.01
assert abs(stepped[-1] / plateau - 1 / 1.1) < 1e-3

# Neglected processes for the example's own numbers
thermal = KB * temperature
desorption_rate = attempt_rate * np.exp(-desorption_energy / thermal)
turn_on_real = speed / (burial_rate + desorption_rate)
diffusivity = diffusion_prefactor * np.exp(-diffusion_energy / thermal)
growth_time = 100 / speed
diffusion_length = np.sqrt(2 * diffusivity * growth_time)
return_ratio = np.exp(-segregation_energy / thermal)
assert desorption_rate < 0.05 * burial_rate
assert diffusion_length < 0.01 * seg_length
assert return_ratio < 0.01 * locked

print("INPUTS (rough round values, Sb in Si(001) regime)")
print(f"temperature: {temperature:.0f} K")
print(f"growth speed: {speed:.2f} nm/s")
print(f"segregation length: {seg_length:.1f} nm")
print(f"plateau concentration: {plateau*1e21:.2e} cm^-3")
print(f"attempt rate: {attempt_rate:.1e} s^-1")
print(f"desorption energy: {desorption_energy:.1f} eV")
print(f"segregation energy: {segregation_energy:.1f} eV")
print(f"bulk diffusion prefactor: {diffusion_prefactor*1e-14:.1f} cm^2/s")
print(f"bulk diffusion energy: {diffusion_energy:.1f} eV")
print("RESULTS")
print(f"dopant flux: {flux*1e14:.2e} cm^-2 s^-1")
print(f"burial rate k: {burial_rate:.4f} s^-1")
print(f"steady surface reservoir: {reservoir*1e14:.2e} cm^-2")
print(f"pre-deposition time: {reservoir/flux:.0f} s")
print(f"depth at 90 % of plateau: {seg_length*np.log(10):.1f} nm")
for z in (5, 10, 20, 40, 60, 100):
    value = profile(z, flux, speed, burial_rate, 0, 0)
    print(f"n at {z} nm: {value*1e21:.3e} cm^-3")
print("LAYER PICTURE")
print(f"layer thickness: {layer:.4f} nm")
print(f"time per layer: {layer_time:.3f} s")
print(f"locked fraction per layer: {locked:.5f}")
print(f"upward exchange rate: {exchange_rate:.2f} s^-1")
print(f"exchange rate times layer time: {exchange_number:.2f}")
print(f"inferred exchange barrier: {barrier:.3f} eV")
print(f"missing dose, layer sum: {missing*1e14:.3e} cm^-2")
print(f"largest error of pre-deposited plateau: {100*flat_error:.2f} %")
print("NEGLECTED EFFECTS AND LIMITS")
print(f"surface site density: {site_density*1e14:.2e} cm^-2")
print(f"steady dopant coverage: {100*coverage:.2f} %")
print(f"reservoir loss by blocking, computed: {100*shrink:.2f} %")
print(f"reservoir loss, first order: {100*shrink_estimate:.2f} %")
print(f"profile error at 1e18 cm^-3: {100*block_error:.2f} % of plateau")
print(f"profile error at 1e19 cm^-3: {100*heavy_error:.2f} % of plateau")
print(f"desorption rate: {desorption_rate:.2e} s^-1")
print(f"desorption/burial ratio: {100*desorption_rate/burial_rate:.2f} %")
print(f"turn-on length with desorption: {turn_on_real:.2f} nm")
print(f"diffusion length in {growth_time:.0f} s: {diffusion_length:.1e} nm")
print(f"return/upward exchange ratio: {return_ratio:.1e}")
print(f"d ln(Delta)/d ln(v): {speed_slope:.2f}")
print(f"d ln(Delta)/dT: {heat_slope:.3f} K^-1")
print(f"Delta at speed +10 %: {fast_length:.1f} nm")
print(f"Delta at +1 K: {length_at(speed, temperature+1):.1f} nm")
print(f"Delta at -1 K: {length_at(speed, temperature-1):.1f} nm")
print(f"n/plateau just after speed +10 %: {jump:.3f}")
print(f"n/plateau long after speed +10 %: {stepped[-1]/plateau:.3f}")
print(f"Monte Carlo largest deviation: {mc_deviation:.2f} sigma")
print("all tests passed")
```

Printed output:

```
INPUTS (rough round values, Sb in Si(001) regime)
temperature: 700 K
growth speed: 0.10 nm/s
segregation length: 20.0 nm
plateau concentration: 1.00e+18 cm^-3
attempt rate: 1.0e+13 s^-1
desorption energy: 2.5 eV
segregation energy: 1.2 eV
bulk diffusion prefactor: 0.2 cm^2/s
bulk diffusion energy: 3.7 eV
RESULTS
dopant flux: 1.00e+10 cm^-2 s^-1
burial rate k: 0.0050 s^-1
steady surface reservoir: 2.00e+12 cm^-2
pre-deposition time: 200 s
depth at 90 % of plateau: 46.1 nm
n at 5 nm: 2.212e+17 cm^-3
n at 10 nm: 3.935e+17 cm^-3
n at 20 nm: 6.321e+17 cm^-3
n at 40 nm: 8.647e+17 cm^-3
n at 60 nm: 9.502e+17 cm^-3
n at 100 nm: 9.933e+17 cm^-3
LAYER PICTURE
layer thickness: 0.1358 nm
time per layer: 1.358 s
locked fraction per layer: 0.00677
upward exchange rate: 3.68 s^-1
exchange rate times layer time: 5.00
inferred exchange barrier: 1.727 eV
missing dose, layer sum: 1.993e+12 cm^-2
largest error of pre-deposited plateau: 0.34 %
NEGLECTED EFFECTS AND LIMITS
surface site density: 6.78e+14 cm^-2
steady dopant coverage: 0.30 %
reservoir loss by blocking, computed: 1.17 %
reservoir loss, first order: 1.18 %
profile error at 1e18 cm^-3: 0.38 % of plateau
profile error at 1e19 cm^-3: 3.62 % of plateau
desorption rate: 1.00e-05 s^-1
desorption/burial ratio: 0.20 %
turn-on length with desorption: 19.96 nm
diffusion length in 1000 s: 9.6e-06 nm
return/upward exchange ratio: 2.3e-09
d ln(Delta)/d ln(v): -5.01
d ln(Delta)/dT: 0.205 K^-1
Delta at speed +10 %: 12.7 nm
Delta at +1 K: 24.6 nm
Delta at -1 K: 16.4 nm
n/plateau just after speed +10 %: 1.575
n/plateau long after speed +10 %: 0.909
Monte Carlo largest deviation: 1.95 sigma
all tests passed
```
